# Source–drain exchange in a thin-film transistor with localized stress charge: verification in Python

```python
# RESULT UNDER TEST
# Gradual-channel transistor: J = (h(x) - V) dV/dx, J = I/(W mu C) in V^2/um,
# h(x) = gate voltage minus local threshold, V = electron quasi-Fermi potential.
# (1) The zero-bias conductance is the same after exchanging source and drain.
# (2) With the threshold shifted over one end section, the saturation currents
#     differ; the larger one has its source at the high-threshold end.
# "Forward": stressed end is the drain. "Reverse": stressed end is the source.
# Lengths in um, potentials in V unless a name says otherwise.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve

LENGTH = 10.0
OVERDRIVE = 10.0
DAMAGE = 2.0
SHIFT = 2.0


def two_section_saturation(h_source, h_drain, len_source, len_drain):
    """Derived formula for the saturation value of J with two sections."""
    total = len_source + len_drain
    diff = h_source - h_drain
    if diff < 0 and diff**2 * len_source >= h_source**2 * len_drain:
        return h_source**2 / (2 * len_source)
    root = math.sqrt(diff**2 * len_drain + total * (h_source**2 - diff**2))
    s = (root - diff * math.sqrt(len_drain)) / total
    return s * s / 2


def formula_pair(shift, damage):
    stressed = OVERDRIVE - shift
    clean_len = LENGTH - damage
    forward = two_section_saturation(OVERDRIVE, stressed, clean_len, damage)
    reverse = two_section_saturation(stressed, OVERDRIVE, damage, clean_len)
    return forward, reverse


def step_profile(shift, damage, stressed_end):
    if stressed_end == "drain":
        return lambda x: OVERDRIVE - (shift if x > LENGTH - damage else 0.0)
    return lambda x: OVERDRIVE - (shift if x < damage else 0.0)


def rk4_step(profile, x, v, dv, j, gamma):
    """One step of dx/dV = (h - V) * (mobility factor) / J."""
    def slope(xx, vv):
        u = max(profile(xx) - vv, 0.0)
        if gamma:
            u *= (u / OVERDRIVE)**gamma
        return u / j
    k1 = slope(x, v)
    k2 = slope(x + dv * k1 / 2, v + dv / 2)
    k3 = slope(x + dv * k2 / 2, v + dv / 2)
    k4 = slope(x + dv * k3, v + dv)
    return x + dv * (k1 + 2 * k2 + 2 * k3 + k4) / 6


def numeric_saturation(profile, gamma=0.0, dv=0.005):
    """Largest J whose channel reaches the drain before carriers run out.

    A step that would cross a threshold jump is halved until the jump is
    located to 1e-7 V; otherwise the jump would be misplaced in x.
    """
    low, high = 0.0, 20.0
    for _ in range(32):
        j = (low + high) / 2
        x, v, step = 0.0, 0.0, dv
        here = profile(x)
        while x < LENGTH and here - v > 0:
            trial = rk4_step(profile, x, v, step, j, gamma)
            there = profile(trial)
            crossing = abs(there - here) > 0.1
            if crossing and step > 1e-7:
                step /= 2
                continue
            x, v, here = trial, v + step, there
            if crossing:
                step = dv
        if x >= LENGTH:
            low = j
        else:
            high = j
    return (low + high) / 2


def numeric_current(profile, drain_bias, steps=400):
    """J at a drain bias below saturation, by shooting."""
    dv = drain_bias / steps

    def miss(j):
        x = 0.0
        for i in range(steps):
            x = rk4_step(profile, x, i * dv, dv, j, 0.0)
        return x - LENGTH
    guess = drain_bias / quad(lambda x: 1 / profile(x), 0, LENGTH,
                              points=[DAMAGE, LENGTH - DAMAGE])[0]
    return brentq(miss, 0.5 * guess, 1.25 * guess, xtol=1e-14, rtol=1e-12)


# Low-bias conductance and first asymmetry, for a smooth lopsided profile
def smooth(x):
    return OVERDRIVE - SHIFT * math.exp(-(LENGTH - min(x, LENGTH)) / DAMAGE)


def smooth_reversed(x):
    return smooth(LENGTH - x)


resist = quad(lambda x: 1 / smooth(x), 0, LENGTH)[0]
small = 1e-3
for prof in (smooth, smooth_reversed):
    assert abs(numeric_current(prof, small) / small * resist - 1) < 2e-4


def fraction(x):
    return quad(lambda y: 1 / smooth(y), 0, x)[0] / resist


bias2 = 0.1
asym_formula = -(bias2 / resist)**2 * quad(
    lambda x: (2 * fraction(x) - 1) / smooth(x)**2, 0, LENGTH)[0]
asym_numeric = (numeric_current(smooth, bias2)
                - numeric_current(smooth_reversed, bias2))
assert abs(asym_numeric / asym_formula - 1) < 0.03

# Weak shift: the sensitivity weight 1/sqrt(1 - x/L), singularity substituted out
weak = 0.02
j_fresh = OVERDRIVE**2 / (2 * LENGTH)
weak_results = []
for flip in (False, True):
    def theta(x, flip=flip):
        distance = x if flip else LENGTH - x
        return weak * math.exp(-distance / DAMAGE)
    predicted = -2 / OVERDRIVE * quad(
        lambda s: theta(LENGTH * (1 - s * s)), 0, 1)[0]
    found = numeric_saturation(lambda x: OVERDRIVE - theta(x)) / j_fresh - 1
    assert abs(found / predicted - 1) < 0.02
    weak_results.append((predicted, found))

# Two-section formula against direct integration, including early pinch-off
for shift, damage in ((SHIFT, DAMAGE), (-SHIFT, DAMAGE), (8.0, 5.0)):
    for end, value in zip(("drain", "source"), formula_pair(shift, damage)):
        direct = numeric_saturation(step_profile(shift, damage, end))
        assert abs(direct / value - 1) < 1e-3, (shift, damage, end)

# Ordering over many random cases of both signs
rng = np.random.default_rng(1)
for _ in range(5000):
    shift = rng.uniform(-15, 9.9)
    fwd, rev = formula_pair(shift, rng.uniform(0.05, 9.95))
    assert (rev - fwd) * shift > 0


# Drift-diffusion with longitudinal field: n = h - psi + ell^2 psi''
# (n = mobile sheet charge divided by gate capacitance, in V)
# The uniform 25 nm cells overstate the 15 V currents by 0.1 to 0.2 percent
# and average out part of the field peak at the drain (about 0.75 MV/cm).
TEMPERATURE = 300.0
thermal = const.k * TEMPERATURE / const.e
oxide_nm, film_nm, eps_oxide, eps_film = 100.0, 30.0, 3.9, 12.0
ell = math.sqrt(eps_film / eps_oxide * film_nm * oxide_nm) * 1e-3
CELLS = 400
grid = np.linspace(0, LENGTH, CELLS + 1)
dx = LENGTH / CELLS


def bernoulli(z):
    """z/(exp(z)-1) and its derivative."""
    tiny = np.abs(z) < 1e-3
    zs = np.where(tiny, 1.0, z)
    em = np.expm1(np.minimum(zs, 500.0))
    b = zs / em
    db = (1 - b * (em + 1)) / em
    return (np.where(tiny, 1 - z / 2 + z * z / 12, b),
            np.where(tiny, -0.5 + z / 6, db))


lap = (ell / dx)**2
side = np.full(CELLS - 2, lap)
charge_matrix = diags([side, np.full(CELLS - 1, -2 * lap - 1), side],
                      [-1, 0, 1], format="csc")


def newton(psi, h):
    psi = psi.copy()
    for _ in range(40):
        n = np.full(CELLS + 1, OVERDRIVE)
        n[1:-1] = (h[1:-1] - psi[1:-1]
                   + lap * (psi[2:] - 2 * psi[1:-1] + psi[:-2]))
        z = np.diff(psi) / thermal
        b_minus, db_minus = bernoulli(-z)
        b_plus, db_plus = bernoulli(z)
        scale = thermal / dx
        flux = scale * (n[:-1] * b_minus - n[1:] * b_plus)
        g = -(n[:-1] * db_minus + n[1:] * db_plus) / dx
        p, q = scale * b_minus, scale * b_plus
        by_psi = diags([g[1:-1], -(g[1:] + g[:-1]), g[1:-1]],
                       [-1, 0, 1], format="csc")
        by_n = diags([-p[1:-1], p[1:] + q[:-1], -q[1:-1]],
                     [-1, 0, 1], format="csc")
        delta = spsolve((by_psi + by_n @ charge_matrix).tocsc(),
                        -np.diff(flux))
        size = np.max(np.abs(delta))
        if not np.isfinite(size):
            return False, psi, 0.0
        if size < 1e-8:
            return bool(n.min() > 0), psi, float(np.mean(flux))
        psi[1:-1] += delta * min(1.0, 1.0 / size)
    return False, psi, 0.0


def field_model(shift, damage, stressed_end, targets):
    """J at each target drain bias; peak cell-average field at the last."""
    h = OVERDRIVE - shift * 0.5 * (
        1 + np.sign(np.round(grid - (LENGTH - damage), 9)))
    if stressed_end == "source":
        h = h[::-1].copy()
    psi = thermal * np.log(h / OVERDRIVE)
    psi[0] = psi[-1] = 0.0
    good, psi, j = newton(psi, h)
    assert good
    bias, step, currents = 0.0, 0.5, []
    for target in targets:
        while target - bias > 1e-10:
            rise = min(step, target - bias)
            good, trial, j_new = newton(
                psi + rise * np.exp((grid - LENGTH) / ell), h)
            if good:
                psi, j, bias = trial, j_new, bias + rise
                step = min(0.5, 1.5 * step)
            else:
                step = rise / 2
                assert step > 1e-4, "bias continuation stalled"
        currents.append(j)
    return currents, float(np.max(np.diff(psi)) / dx)


LOW_BIAS, HIGH_BIAS = 4.0, 15.0
field_results, peak_fields = {}, []
for shift in (SHIFT, -SHIFT):
    pair = []
    for end, ideal in zip(("drain", "source"), formula_pair(shift, DAMAGE)):
        (j_low, j_high), peak = field_model(shift, DAMAGE, end,
                                           (LOW_BIAS, HIGH_BIAS))
        ideal_low = numeric_current(step_profile(shift, DAMAGE, end),
                                    LOW_BIAS, 2000)
        assert abs(j_low / ideal_low - 1) < 0.02
        assert abs(j_high / ideal - 1) < 0.10
        pair.append(j_high)
        peak_fields.append(peak)
    assert (pair[1] - pair[0]) * shift > 0
    field_results[shift] = pair

SHORT = 0.2
short_pair = [field_model(SHIFT, SHORT, end, (HIGH_BIAS,))[0][0]
              for end in ("drain", "source")]
short_ideal = formula_pair(SHIFT, SHORT)
short_ratio = short_pair[1] / short_pair[0]
short_ideal_ratio = short_ideal[1] / short_ideal[0]
assert short_ratio < short_ideal_ratio

# Mobility growing as a power of the local overdrive
GAMMA = 0.3
power_pair = [numeric_saturation(step_profile(SHIFT, DAMAGE, end), GAMMA)
              for end in ("drain", "source")]
assert power_pair[1] > power_pair[0]

# Worked example in device units
width, mobility, threshold = 20.0, 10.0, 1.0
cap = eps_oxide * const.epsilon_0 / (oxide_nm * 1e-9) * 1e-4   # F/cm^2
to_uA = width * mobility * cap * 1e6                           # uA per V^2/um
print(f"Channel length, width: {LENGTH:.1f}, {width:.1f} um")
print(f"Stressed length: {DAMAGE:.1f} um")
print(f"Fresh threshold, gate voltage: {threshold:.1f}, "
      f"{threshold + OVERDRIVE:.1f} V")
print(f"Mobility: {mobility:.1f} cm2/Vs")
print(f"Oxide, film thickness: {oxide_nm:.0f}, {film_nm:.0f} nm")
print(f"Relative permittivity oxide, film: {eps_oxide}, {eps_film}")
print(f"Gate capacitance: {cap * 1e9:.2f} nF/cm2")
print(f"Stress charge size for 2 V shift: {cap * SHIFT * 1e6:.4f} uC/cm2")
print(f"Current factor W mu C: {to_uA:.4f} uA um/V2")
print(f"Fresh conductance: {to_uA * OVERDRIVE / LENGTH:.3f} uS")
print(f"Fresh saturation current: {to_uA * j_fresh:.2f} uA")
for shift in (SHIFT, -SHIFT):
    stressed = OVERDRIVE - shift
    r_total = (LENGTH - DAMAGE) / OVERDRIVE + DAMAGE / stressed
    fwd, rev = formula_pair(shift, DAMAGE)
    v1_fwd = stressed - math.sqrt(2 * fwd * DAMAGE)
    v1_rev = OVERDRIVE - math.sqrt(2 * rev * (LENGTH - DAMAGE))
    tag = f"Shift {shift:+.0f} V"
    print(f"{tag}: integral of dx/h = {r_total:.4f} um/V")
    print(f"{tag}: conductance, both directions = {to_uA / r_total:.3f} uS")
    print(f"{tag}: J forward, reverse = {fwd:.4f}, {rev:.4f} V2/um")
    print(f"{tag}: junction V forward, reverse = {v1_fwd:.3f}, {v1_rev:.3f} V")
    print(f"{tag}: saturation bias forward, reverse = "
          f"{stressed:.1f}, {OVERDRIVE:.1f} V")
    print(f"{tag}: I forward, reverse = {to_uA * fwd:.2f}, "
          f"{to_uA * rev:.2f} uA")
    print(f"{tag}: ratio reverse/forward = {rev / fwd:.4f}")
    f2, r2 = field_results[shift]
    print(f"{tag}: with drain field, 15 V: I forward, reverse = "
          f"{to_uA * f2:.2f}, {to_uA * r2:.2f} uA")
    print(f"{tag}: with drain field, ratio = {r2 / f2:.4f}")
pinch_shift = OVERDRIVE / (1 + math.sqrt(DAMAGE / (LENGTH - DAMAGE)))
print(f"Shift for pinch-off at source-side junction: {pinch_shift:.3f} V")
print(f"Smooth profile, 0.1 V: J forward-reverse, direct = "
      f"{asym_numeric:.4e} V2/um")
print(f"Smooth profile, 0.1 V: same from formula = {asym_formula:.4e} V2/um")
for name, (pred, got) in zip(("forward", "reverse"), weak_results):
    print(f"Weak 0.02 V tail, {name}: relative change formula, direct = "
          f"{pred:.4e}, {got:.4e}")
print(f"Electrostatic length: {ell * 1e3:.1f} nm")
print(f"Stressed length 0.2 um, +2 V: ratio gradual, with field = "
      f"{short_ideal_ratio:.4f}, {short_ratio:.4f}")
print(f"Peak cell-average field at 15 V: {max(peak_fields) * 0.01:.3f} MV/cm")
print(f"Oxide field at source: "
      f"{(threshold + OVERDRIVE) / oxide_nm * 10:.2f} MV/cm")
print(f"Thermal voltage at {TEMPERATURE:.0f} K: {thermal:.5f} V")
print(f"Mobility power {GAMMA}: ratio reverse/forward at +2 V = "
      f"{power_pair[1] / power_pair[0]:.4f}")
contact_ohm = 10.0 / (width * 1e-4)          # rough 10 ohm cm per contact
i_fresh = to_uA * j_fresh * 1e-6
print(f"Contact resistance (rough 10 ohm cm): {contact_ohm / 1e3:.1f} kohm")
print(f"Source contact drop at fresh saturation: "
      f"{i_fresh * contact_ohm:.3f} V")
power = i_fresh * HIGH_BIAS
area = width * LENGTH * 1e-12
glass_kappa = 1.0                            # rough, W/(m K)
heating = power * math.sqrt(math.pi / area) / (4 * glass_kappa)
activation = 0.02                            # rough mobility activation, eV
print(f"Mean steady heating on glass (rough 1 W/mK), 15 V: {heating:.1f} K")
print(f"Mobility rise from heating (rough 0.02 eV): "
      f"{100 * activation / thermal * heating / TEMPERATURE:.1f} percent")
print("ALL CHECKS PASSED")
```

Output:

```
Channel length, width: 10.0, 20.0 um
Stressed length: 2.0 um
Fresh threshold, gate voltage: 1.0, 11.0 V
Mobility: 10.0 cm2/Vs
Oxide, film thickness: 100, 30 nm
Relative permittivity oxide, film: 3.9, 12.0
Gate capacitance: 34.53 nF/cm2
Stress charge size for 2 V shift: 0.0691 uC/cm2
Current factor W mu C: 6.9063 uA um/V2
Fresh conductance: 6.906 uS
Fresh saturation current: 34.53 uA
Shift +2 V: integral of dx/h = 1.0500 um/V
Shift +2 V: conductance, both directions = 6.577 uS
Shift +2 V: J forward, reverse = 4.0000, 4.7421 V2/um
Shift +2 V: junction V forward, reverse = 4.000, 1.289 V
Shift +2 V: saturation bias forward, reverse = 8.0, 10.0 V
Shift +2 V: I forward, reverse = 27.63, 32.75 uA
Shift +2 V: ratio reverse/forward = 1.1855
Shift +2 V: with drain field, 15 V: I forward, reverse = 29.16, 33.89 uA
Shift +2 V: with drain field, ratio = 1.1619
Shift -2 V: integral of dx/h = 0.9667 um/V
Shift -2 V: conductance, both directions = 7.144 uS
Shift -2 V: J forward, reverse = 5.7600, 5.1793 V2/um
Shift -2 V: junction V forward, reverse = 7.200, 0.897 V
Shift -2 V: saturation bias forward, reverse = 12.0, 10.0 V
Shift -2 V: I forward, reverse = 39.78, 35.77 uA
Shift -2 V: ratio reverse/forward = 0.8992
Shift -2 V: with drain field, 15 V: I forward, reverse = 40.58, 37.07 uA
Shift -2 V: with drain field, ratio = 0.9134
Shift for pinch-off at source-side junction: 6.667 V
Smooth profile, 0.1 V: J forward-reverse, direct = -2.8797e-05 V2/um
Smooth profile, 0.1 V: same from formula = -2.8627e-05 V2/um
Weak 0.02 V tail, forward: relative change formula, direct = -1.5828e-03, -1.5839e-03
Weak 0.02 V tail, reverse: relative change formula, direct = -4.6282e-04, -4.6310e-04
Electrostatic length: 96.1 nm
Stressed length 0.2 um, +2 V: ratio gradual, with field = 1.0980, 1.0115
Peak cell-average field at 15 V: 0.658 MV/cm
Oxide field at source: 1.10 MV/cm
Thermal voltage at 300 K: 0.02585 V
Mobility power 0.3: ratio reverse/forward at +2 V = 1.1812
Contact resistance (rough 10 ohm cm): 5.0 kohm
Source contact drop at fresh saturation: 0.173 V
Mean steady heating on glass (rough 1 W/mK), 15 V: 16.2 K
Mobility rise from heating (rough 0.02 eV): 4.2 percent
ALL CHECKS PASSED
```
